\section*{Exchange at high filling: scales and limits}

Take a two-dimensional electron gas at zero temperature with density $n$, mass $m$ and dielectric constant $\kappa$. In SI units with $e>0$, define
\begin{equation}
a_B=\frac{4\pi\epsilon_0\kappa\hbar^2}{me^2},\quad k_F=\sqrt{2\pi n},\quad s=\frac1{k_Fa_B}=\frac{r_s}{\sqrt2}.
\end{equation}
Level $N\gg1$ has one spin filled; lower levels are full. Thus $M=2N+1=hn/(eB)$ and $R_c=M/k_F$. The lengths $a_B,R_c,k_F^{-1}$ leave two ratios, so $\Delta=\hbar\omega_c f(r_s,N)$.

\subsection*{Screening}
\textbf{Predict:} which transitions screen a static charge? Filled levels contribute through jumps of $j\ge1$ levels. For fixed $j$ and $x=qR_c$ as $N\to\infty$, each spin has $j$ such pairs, with weight tending to $J_j^2(x)$ and energy $j\hbar\omega_c$. As a model, we take this number and weight at all $j$ and $q$. Since $2\sum_{j\ge1}J_j^2=1-J_0^2$, static linear screening gives
\begin{equation}
\varepsilon(q)=1+\frac{2}{qa_B}\left[1-J_0^2(qR_c)\right].
\end{equation}
Its limits are
\begin{equation}
\varepsilon\simeq
\begin{cases}
1+\dfrac{qR_c^2}{a_B}\left(1-\dfrac{3x^2}{16}\right), & x\ll1,\\[2mm]
1+\dfrac{2}{qa_B}\left(1-\dfrac{1+\sin2x}{\pi x}\right), & x\gg1.
\end{cases}
\end{equation}
For $R_c\gg a_B$, the crossovers are $q\sim a_B/R_c^2$, $1/R_c$ and $2/a_B$.

\subsection*{Exchange gap}
The statically screened exchange splitting, without Zeeman energy, is
\begin{equation}
\Delta=\hbar\omega_c s\int_0^\infty\frac{F_N(x)}{\varepsilon}\,dx,\quad F_N=e^{-y}L_N^2(y),\quad y=\frac{x^2}{2M}.
\end{equation}
\textbf{Predict:} where does $F_N$ end? Its classical turning point is $x=2M$, or $q=2k_F$. The oscillation average is $[\pi x\sqrt{1-(x/2M)^2}]^{-1}$. With the zero-field screening $1+2/(qa_B)$, valid for $q<2k_F$, the short-distance part for $s<1$ is
\begin{equation}
\Delta_0=\frac{\hbar\omega_cs}{\pi}\frac{\operatorname{arcosh}(1/s)}{\sqrt{1-s^2}}.
\end{equation}
For $s\ll1$,
\begin{equation}
\Delta_0\simeq\frac{r_s\hbar\omega_c}{\sqrt2\,\pi}\left[\ln\frac{2\sqrt2}{r_s}+\frac{r_s^2}{8}\left(2\ln\frac{2\sqrt2}{r_s}-1\right)\right].
\end{equation}
Continuing the same integral to $s\gg1$ gives $\Delta_0\simeq\hbar\omega_c[1/2-1/(\pi s)]$. The crossover is $r_s\sim\sqrt2$.

\textbf{Predict:} what did averaging miss? Let $N\to\infty$ at fixed $b=a_B/(2R_c)$, so $F_N\to J_0^2$; then let $b\to0$. The excess integrand is $2b/x$ for $2b\ll x\ll1$. For $1\ll x\ll1/b$, the averaged $bxJ_0^4$ adds $3b/(2\pi^2x)$. Since $2bs=1/M$,
\begin{equation}
\Delta_1\simeq\frac{\hbar\omega_c}{2N+1}\left(1+\frac{3}{4\pi^2}\right)\ln\frac{R_c}{a_B}.
\end{equation}
To logarithmic accuracy, the last factor is $\ln(Nr_s)$. At fixed $n$, $\Delta_0\propto B$ and $\Delta_1\propto B^2\ln(1/B)$ up to a constant in the logarithm.

For $Nr_s\ll1$, screening is weak:
\begin{equation}
\Delta\simeq\hbar\omega_cs\left[\int_0^\infty F_N\,dx-2MsK\right],\quad K=\int_0^\infty\frac{J_0^2(1-J_0^2)}{x}\,dx.
\end{equation}
The first integral is $(\ln N)/\pi+O(1)$. The crossover is $r_s\sim1/N$.

\subsection*{Model InGaAs/InP well}
Assume $m/m_e=$ 0.05 and one dielectric constant throughout, the compiled 300 K value for InP, $\kappa=$ 12.34 (Rakita 2019). Take $n=$ 5 × 10¹¹ cm$^{-2}$ and $N=$ 20.

\begin{center}
\begin{tabular}{ll}
$r_s$ & 0.611\\
$B$ & 0.504 T\\
$\hbar\omega_c$ & 1.17 meV\\
$R_c^2/a_B,\ R_c,\ a_B/2$ & 4100, 231, 6.53 nm\\
$\Delta_0,\ \Delta_1$ & 0.264, 0.0881 meV\\
$\Delta$, direct quadrature & 0.345 meV
\end{tabular}
\end{center}

\textbf{Predict:} which part dominates? Here $\Delta_1<\Delta_0$, and their sum agrees with the quadrature to within one tenth.